# Limiting acid yield from two generator densities in an EUV resist: verification in Python

```python
"""
Result under test: if electrons are captured either by acid generators (rate k*n)
or by other sinks (constant rate s), the acid yield per absorbed EUV photon is
    Y(n) = Y_lim * n / (n + h),   h = s/k,
and Y = 1.5 at n = 0.1 nm^-3 with Y = 2.0 at n = 0.2 nm^-3 gives Y_lim = 3.
n: generator density; h: density at half the limiting yield; Y_lim: limiting yield.
The program also sizes effects that this simple law neglects.
Lengths are in nm, densities in nm^-3, doses in mJ/cm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, fsolve
from scipy.special import lambertw
from scipy.stats import poisson

rng = np.random.default_rng(12345)

# Given data and rough resist parameters; the generator volume is a low value,
# since common onium salts take up about 0.4 to 0.7 nm^3 per ion pair
n1, n2 = 0.1, 0.2
Y1, Y2 = 1.5, 2.0
wavelength_nm = 13.5
absorption_per_nm = 0.005
generator_volume = 0.35
capture_radius = 0.5
cloud_volume = 60.0
doses = (1.0, 30.0)
n3 = 0.4
relative_error = 0.05


def limit_from_data(ya, yb, na=n1, nb=n2):
    return (nb - na) / (nb / yb - na / ya)


Y_lim = limit_from_data(Y1, Y2)
h = n1 * (Y_lim / Y1 - 1)


def simple_yield(n):
    return Y_lim * n / (n + h)


# Random races between capture and loss, with or without use of the sites
def race_yield(sites, loss, electrons, consume):
    remaining = np.array(sites, dtype=float)
    acids = np.zeros(remaining.size)
    for _ in range(electrons):
        with np.errstate(divide="ignore"):
            capture_time = rng.exponential(size=remaining.size) / remaining
        loss_time = rng.exponential(size=remaining.size) / loss
        captured = capture_time < loss_time
        acids += captured
        if consume:
            remaining -= captured
    return acids.mean()


trials = 400000
electrons = int(round(Y_lim))
assert abs(Y_lim - electrons) < 1e-9
race = [race_yield(np.full(trials, n * cloud_volume), h * cloud_volume,
                   electrons, False) for n in (n1, n2, 1000.0)]
assert abs(race[0] - Y1) < 0.008
assert abs(race[1] - Y2) < 0.008
assert abs(race[2] - Y_lim) < 0.002

# Error sensitivities: formula against finite differences
sens1 = -Y_lim * n1 / (Y1 * (n2 - n1))
sens2 = Y_lim * n2 / (Y2 * (n2 - n1))
step = 1e-5
num1 = np.log(limit_from_data(Y1 * np.exp(step), Y2)
              / limit_from_data(Y1 * np.exp(-step), Y2)) / (2 * step)
num2 = np.log(limit_from_data(Y1, Y2 * np.exp(step))
              / limit_from_data(Y1, Y2 * np.exp(-step))) / (2 * step)
assert abs(num1 - sens1) < 1e-6 and abs(num2 - sens2) < 1e-6
spread = relative_error * np.hypot(sens1, sens2)
low_limit = limit_from_data(Y1 * (1 + relative_error), Y2 * (1 - relative_error))
high_limit = limit_from_data(Y1 * (1 - relative_error), Y2 * (1 + relative_error))

# Alternative law: at least one generator inside a fixed volume
action_volume = brentq(lambda v: (1 - np.exp(-v * n2))
                       / (1 - np.exp(-v * n1)) - Y2 / Y1, 0.1, 100.0)
action_limit = Y1 / (1 - np.exp(-action_volume * n1))
assert abs(action_limit - 9 / 4) < 1e-8
action_third = action_limit * (1 - np.exp(-action_volume * n3))
box_edge = 10.0
action_radius = (3 * action_volume / (4 * np.pi)) ** (1 / 3)
for density, target in ((n1, Y1), (n2, Y2)):
    count = int(round(density * box_edge ** 3))
    hits = 0
    for _ in range(20):
        points = (rng.random((1000, count, 3)) - 0.5) * box_edge
        inside = (points ** 2).sum(axis=2) < action_radius ** 2
        hits += inside.any(axis=1).sum()
    # finite box and sampling noise set this tolerance
    assert abs(action_limit * hits / 20000 - target) < 0.03

# Finite generator volume: displaced sinks, or direct conversion in generators
def displaced(n, limit, half):
    return limit * n / (n + half * (1 - generator_volume * n))


def direct(n, limit, half):
    share = generator_volume * n
    return limit * (share + (1 - share) * n / (n + half))


volume_limit = 1 / (1 / Y_lim + generator_volume * h / Y_lim)
for law in (displaced, direct):
    fit, _, flag, _ = fsolve(lambda p: [law(n1, *p) - Y1, law(n2, *p) - Y2],
                             [2.8, 0.11], full_output=True)
    assert flag == 1 and abs(fit[0] - volume_limit) < 1e-7
neat_density = 1 / generator_volume

# Depletion at finite dose, if spent generators no longer capture electrons
photon_J = const.h * const.c / (wavelength_nm * 1e-9)
photon_eV = photon_J / const.e


def absorbed_density(dose):
    joule_per_nm2 = dose * 1e-3 / 1e14
    return joule_per_nm2 / photon_J * absorption_per_nm


def remaining_density(n0, photons):
    return h * lambertw(n0 / h * np.exp((n0 - Y_lim * photons) / h)).real


depletion = []
for dose in doses:
    photons = absorbed_density(dose)
    acids = []
    for n0 in (n1, n2):
        left = remaining_density(n0, photons)
        ode = solve_ivp(lambda p, m: -Y_lim * m / (m + h), (0, photons), [n0],
                        rtol=1e-9, atol=1e-12)
        assert ode.success and abs(ode.y[0, -1] - left) < 1e-7
        acids.append(n0 - left)
    ya, yb = acids[0] / photons, acids[1] / photons
    depletion.append((dose, photons, acids[0] / n1, acids[1] / n2,
                      ya, yb, limit_from_data(ya, yb)))

# Smoluchowski coefficient: diffusion equation outside an absorbing sphere,
# with unit radius and unit diffusion coefficient
dx, dt, size = 0.02, 1e-3, 1000
ratio = dt / dx ** 2
band = np.zeros((3, size))
band[0, 1:] = -ratio
band[1] = 1 + 2 * ratio
band[2, :-1] = -ratio
deficit = np.zeros(size)
for index in range(1, 4001):
    rhs = deficit.copy()
    rhs[0] += ratio
    deficit = solve_banded((1, 1), band, rhs)
    if index in (1000, 4000):
        slope = (-3 + 4 * deficit[0] - deficit[1]) / (2 * dx)
        expected = 1 + 1 / np.sqrt(np.pi * index * dt)
        assert abs((1 - slope) / expected - 1) < 0.003


# Capture probability with that coefficient, for electrons released outside
# all capture spheres; length = sqrt(D/s)
def diffusive_capture(n, length):
    a = 4 * np.pi * capture_radius * length ** 2 * n
    b = 2 * capture_radius / (length * np.sqrt(np.pi))
    survive = quad(lambda x: 2 * x * np.exp(-x * x - a * (x * x + b * x)),
                   0, np.inf, epsabs=1e-11)[0]
    return 1 - survive


diffusion_length = brentq(lambda q: diffusive_capture(n2, q)
                          / diffusive_capture(n1, q) - Y2 / Y1, 0.2, 4.0)
diffusion_limit = Y1 / diffusive_capture(n1, diffusion_length)
assert action_limit < diffusion_limit < Y_lim


# Electrons of one photon share a random, finite number of generators
def local_yield(sites, loss):
    used = {0: 1.0}
    for _ in range(electrons):
        following = {}
        for taken, weight in used.items():
            left = max(sites - taken, 0)
            chance = left / (left + loss)
            following[taken] = following.get(taken, 0) + weight * (1 - chance)
            following[taken + 1] = following.get(taken + 1, 0) + weight * chance
        used = following
    return sum(taken * weight for taken, weight in used.items())


local = []
for density in (n1, n2):
    mean_sites = density * cloud_volume
    value = sum(poisson.pmf(m, mean_sites) * local_yield(m, h * cloud_volume)
                for m in range(80))
    sampled = race_yield(rng.poisson(mean_sites, trials), h * cloud_volume,
                         electrons, True)
    assert abs(value - sampled) < 0.008
    local.append(value)
local_limit = limit_from_data(*local)

print(f"Generator densities: {n1:.1f}, {n2:.1f} nm^-3")
print(f"Given yields: {Y1:.1f}, {Y2:.1f} acids/photon")
print(f"Inverse yields: {1/Y1:.4f}, {1/Y2:.4f} photons/acid")
print(f"Slope of 1/Y against 1/n: {h/Y_lim:.5f} photons/acid nm^-3")
print(f"Intercept of 1/Y: {1/Y_lim:.4f} photons/acid")
print(f"Limiting yield: {Y_lim:.4f} acids/photon")
print(f"Half-limit density h: {h:.4f} nm^-3")
print(f"Capture probabilities: {Y1/Y_lim:.4f}, {Y2/Y_lim:.4f} (no unit)")
print(f"Random-race yields: {race[0]:.3f}, {race[1]:.3f} acids/photon")
print(f"Random-race yield at 1000 nm^-3: {race[2]:.4f} acids/photon")
print(f"Log sensitivities to Y1, Y2: {sens1:.3f}, {sens2:.3f} (no unit)")
print(f"Assumed independent yield error: {100*relative_error:.1f} %")
print(f"Linear error of limit: {100*spread:.1f} %")
print(f"Limit, Y1 up and Y2 down: {low_limit:.3f} acids/photon")
print(f"Limit, Y1 down and Y2 up: {high_limit:.3f} acids/photon")
print(f"Fixed-volume law, volume: {action_volume:.3f} nm^3")
print(f"Fixed-volume law, limit: {action_limit:.4f} acids/photon")
print(f"Third test density: {n3:.1f} nm^-3")
print(f"Third yield, competition: {simple_yield(n3):.3f} acids/photon")
print(f"Third yield, fixed volume: {action_third:.3f} acids/photon")
print(f"Generator volume: {generator_volume:.2f} nm^3")
print(f"Density of pure generator: {neat_density:.3f} nm^-3")
print(f"Simple-law yield there: {simple_yield(neat_density):.3f} acids/photon")
print(f"Limit with finite generator volume: {volume_limit:.3f} acids/photon")
print(f"Wavelength: {wavelength_nm:.1f} nm")
print(f"Photon energy: {photon_eV:.2f} eV")
print(f"Photon energy per limiting acid: {photon_eV/Y_lim:.2f} eV")
print(f"Absorption coefficient: {1000*absorption_per_nm:.1f} um^-1")
for dose, photons, used1, used2, ya, yb, false_limit in depletion:
    print(f"Dose: {dose:.0f} mJ/cm^2")
    print(f"  Absorbed photon density: {photons:.5f} nm^-3")
    print(f"  Generator used: {100*used1:.2f}, {100*used2:.2f} %")
    print(f"  Average yields: {ya:.3f}, {yb:.3f} acids/photon")
    print(f"  Limit wrongly inferred: {false_limit:.3f} acids/photon")
print(f"Capture radius: {capture_radius:.2f} nm")
print(f"Fitted diffusion length sqrt(D/s): {diffusion_length:.3f} nm")
print(f"Limit with diffusive capture: {diffusion_limit:.3f} acids/photon")
print(f"Electron cloud volume: {cloud_volume:.0f} nm^3")
print(f"Mean generators in cloud: {n1*cloud_volume:.1f}, {n2*cloud_volume:.1f}")
print(f"Yields, local competition: {local[0]:.3f}, {local[1]:.3f} acids/photon")
print(f"Limit inferred from these: {local_limit:.3f} acids/photon")
print("finished without a failed check")
```

Output:

```
Generator densities: 0.1, 0.2 nm^-3
Given yields: 1.5, 2.0 acids/photon
Inverse yields: 0.6667, 0.5000 photons/acid
Slope of 1/Y against 1/n: 0.03333 photons/acid nm^-3
Intercept of 1/Y: 0.3333 photons/acid
Limiting yield: 3.0000 acids/photon
Half-limit density h: 0.1000 nm^-3
Capture probabilities: 0.5000, 0.6667 (no unit)
Random-race yields: 1.500, 1.999 acids/photon
Random-race yield at 1000 nm^-3: 2.9997 acids/photon
Log sensitivities to Y1, Y2: -2.000, 3.000 (no unit)
Assumed independent yield error: 5.0 %
Linear error of limit: 18.0 %
Limit, Y1 up and Y2 down: 2.394 acids/photon
Limit, Y1 down and Y2 up: 3.990 acids/photon
Fixed-volume law, volume: 10.986 nm^3
Fixed-volume law, limit: 2.2500 acids/photon
Third test density: 0.4 nm^-3
Third yield, competition: 2.400 acids/photon
Third yield, fixed volume: 2.222 acids/photon
Generator volume: 0.35 nm^3
Density of pure generator: 2.857 nm^-3
Simple-law yield there: 2.899 acids/photon
Limit with finite generator volume: 2.899 acids/photon
Wavelength: 13.5 nm
Photon energy: 91.84 eV
Photon energy per limiting acid: 30.61 eV
Absorption coefficient: 5.0 um^-1
Dose: 1 mJ/cm^2
  Absorbed photon density: 0.00340 nm^-3
  Generator used: 5.03, 3.38 %
  Average yields: 1.481, 1.989 acids/photon
  Limit wrongly inferred: 3.026 acids/photon
Dose: 30 mJ/cm^2
  Absorbed photon density: 0.10194 nm^-3
  Generator used: 88.61, 77.76 %
  Average yields: 0.869, 1.526 acids/photon
  Limit wrongly inferred: 6.229 acids/photon
Capture radius: 0.50 nm
Fitted diffusion length sqrt(D/s): 1.065 nm
Limit with diffusive capture: 2.758 acids/photon
Electron cloud volume: 60 nm^3
Mean generators in cloud: 6.0, 12.0
Yields, local competition: 1.367, 1.919 acids/photon
Limit inferred from these: 3.214 acids/photon
finished without a failed check
```
